**Symmetric midpoint against off-axis saddles in a two-dimensional migration potential**

The program studies a potential with interstitial sites at $(\pm a,0)$, a force-free midpoint of energy $E_m$, and off-axis points $(0,\pm b)$ of energy $E_m-D$. The transverse curvature is $k$ at the sites and $-\kappa$ at the midpoint. It asserts that a numerical search finds two minima, two saddles and one maximum when $(\kappa+k)b^2<4E_m$, and that the midpoint is the maximum. Flooding the energy surface on a grid gives a barrier of 0.600 eV, equal to $E_m-D$, while the midpoint lies at 0.900 eV. A chain of images relaxed from a straight start returns 0.900 eV, and one with a 0.001 nm bend returns 0.600 eV. Further assertions cover a stiff midpoint, which is the true saddle, and a large $k$, for which four saddles flank two shallow minima. The transition-state rate from direct quadrature approaches the harmonic formula at low temperature and is 38 times the line-model rate at 1000 K. The output also sizes anharmonicity, quantum corrections, recrossing and an electric field for the same parameters.

## Program and output

```python
# Result under test: a force-free symmetric midpoint between two interstitial
# sites need not be the migration saddle. Model potential (eV, nm), u = x^2/a^2:
#   V = Em (1-u)^2 + (1/2)(-kappa + (kappa+k) u) y^2 + (1/4) g y^4
# Sites: (+-a, 0). Midpoint: (0, 0), energy Em. Off-axis points: (0, +-b),
# energy Em - D, with kappa = 4D/b^2 and g = 4D/b^4. k: transverse site stiffness.
# Claim: if (kappa+k) b^2 < 4 Em the midpoint is a maximum and the off-axis
# points are the only saddles and set the barrier. Time unit: ps.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import label
from scipy.optimize import root
from scipy.special import expit

Em, D, a, b, k_site = 0.90, 0.30, 0.12, 0.05, 300.0
mass_u, T_anneal, T_room = 11.0, 1000.0, 300.0
friction, field_MV_cm = 5.0, 0.1
kappa0, g = 4 * D / b**2, 4 * D / b**4
Es = Em - D
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12                      # eV ps
mass = mass_u * const.atomic_mass * 1e6 / const.e       # eV ps^2 / nm^2


def energy(x, y, kappa=kappa0, k=k_site):
    u = x**2 / a**2
    return Em * (1 - u)**2 + 0.5 * (-kappa + (kappa + k) * u) * y**2 + 0.25 * g * y**4


def gradient(x, y, kappa=kappa0, k=k_site):
    u = x**2 / a**2
    gx = x / a**2 * (-4 * Em * (1 - u) + (kappa + k) * y**2)
    gy = y * (-kappa + (kappa + k) * u + g * y**2)
    return gx, gy


def hessian(x, y, kappa=kappa0, k=k_site, h=1e-5):
    p = (kappa, k)
    col_x = (np.array(gradient(x + h, y, *p)) - np.array(gradient(x - h, y, *p))) / (2 * h)
    col_y = (np.array(gradient(x, y + h, *p)) - np.array(gradient(x, y - h, *p))) / (2 * h)
    H = np.column_stack([col_x, col_y])
    return 0.5 * (H + H.T)


# The coded gradient agrees with finite differences of the energy.
for x, y in [(0.03, 0.02), (-0.1, 0.04), (0.13, -0.06)]:
    h = 1e-5
    fd = [(energy(x + h, y) - energy(x - h, y)) / (2 * h),
          (energy(x, y + h) - energy(x, y - h)) / (2 * h)]
    assert np.allclose(fd, gradient(x, y), rtol=1e-5, atol=1e-4)


def stationary_points(kappa, k):
    """Search from many starts; return list of (x, y, number of negative modes)."""
    found = []
    for x0 in np.linspace(-1.3 * a, 1.3 * a, 19):
        for y0 in np.linspace(-1.8 * b, 1.8 * b, 15):
            sol = root(lambda r: gradient(r[0], r[1], kappa, k), [x0, y0], tol=1e-12)
            x, y = sol.x
            if np.hypot(*gradient(x, y, kappa, k)) > 1e-6:
                continue
            if all(np.hypot(x - p[0], y - p[1]) > 1e-5 for p in found):
                index = int(np.sum(np.linalg.eigvalsh(hessian(x, y, kappa, k)) < 0))
                found.append((x, y, index))
    return found


def flooding_barrier(kappa, k):
    """Lowest level at which the two sites join in one region {V <= level}."""
    xs, ys = np.linspace(-0.14, 0.14, 560), np.linspace(-0.10, 0.10, 400)
    V = energy(xs[:, None], ys[None, :], kappa, k)
    i1, i2 = np.argmin(abs(xs + a)), np.argmin(abs(xs - a))
    j = np.argmin(abs(ys))
    low, high = 0.05, 2.0
    for _ in range(24):
        level = 0.5 * (low + high)
        regions, _n = label(V <= level, structure=np.ones((3, 3)))
        if regions[i1, j] == regions[i2, j]:
            high = level
        else:
            low = level
    return high


# Stationary points, curvatures and barrier of the main case.
c0 = kappa0 + k_site
assert c0 * b**2 < 4 * Em
points = stationary_points(kappa0, k_site)
counts = [sum(p[2] == n for p in points) for n in range(3)]
assert counts == [2, 2, 1]
for p in points:
    if p[2] == 1:
        assert abs(p[0]) < 1e-6 and abs(abs(p[1]) - b) < 1e-6
        assert abs(energy(p[0], p[1]) - Es) < 1e-8
    if p[2] == 2:
        assert np.hypot(p[0], p[1]) < 1e-6
H_mid, H_site, H_off = hessian(0, 0), hessian(-a, 0), hessian(0, b)
assert np.allclose(H_mid, np.diag([-4 * Em / a**2, -kappa0]), atol=0.01)
assert np.allclose(H_site, np.diag([8 * Em / a**2, k_site]), atol=0.01)
assert np.allclose(H_off, np.diag([(c0 * b**2 - 4 * Em) / a**2, 2 * kappa0]), atol=0.01)
barrier_flood = flooding_barrier(kappa0, k_site)
assert abs(barrier_flood - Es) < 5e-4

# Every point of a small circle about the midpoint lies below the midpoint.
radius = 0.01
angle = np.linspace(0, 2 * np.pi, 721)
circle_drop = Em - energy(radius * np.cos(angle), radius * np.sin(angle)).max()
assert circle_drop > 0

# Valley found by brute minimisation over y at each x, against the formula.
xv, yv = np.linspace(0, a, 121), np.linspace(0, 0.08, 8001)
valley = energy(xv[:, None], yv[None, :]).min(axis=1)
uv = xv**2 / a**2
y2 = np.maximum(0, (kappa0 - c0 * uv) / g)
assert np.allclose(valley, energy(xv, np.sqrt(y2)), atol=1e-5)
assert np.all(np.diff(valley) < 0) and abs(valley[0] - Es) < 1e-5

# Limits of the claim: stiff midpoint, and off-axis points that become minima.
kappa_stiff = -200.0
stiff_barrier = flooding_barrier(kappa_stiff, k_site)
assert abs(stiff_barrier - Em) < 5e-4
k_large = 1200.0
c1 = kappa0 + k_large
assert c1 * b**2 > 4 * Em
points_large = stationary_points(kappa0, k_large)
counts_large = [sum(p[2] == n for p in points_large) for n in range(3)]
assert counts_large == [4, 4, 1]
u1 = (4 * Em - c1 * b**2) / (4 * Em - c1**2 * b**2 / kappa0)
x1, y1 = a * np.sqrt(u1), np.sqrt((kappa0 - c1 * u1) / g)
for p in points_large:
    if p[2] == 1:
        assert abs(abs(p[0]) - x1) < 1e-6 and abs(abs(p[1]) - y1) < 1e-6
E_flank = energy(x1, y1, kappa0, k_large)
assert abs(flooding_barrier(kappa0, k_large) - E_flank) < 5e-4


def string_barrier(bend):
    """Relax a chain of 41 images downhill, keeping them equally spaced."""
    s = np.linspace(0, 1, 41)
    x, y = -a + 2 * a * s, bend * np.sin(np.pi * s)
    for _ in range(4000):
        gx, gy = gradient(x, y)
        x, y = x - 5e-4 * gx, y - 5e-4 * gy
        arc = np.concatenate([[0], np.cumsum(np.hypot(np.diff(x), np.diff(y)))])
        x, y = np.interp(s * arc[-1], arc, x), np.interp(s * arc[-1], arc, y)
    return energy(x, y).max()


bend = 0.001
straight_result, bent_result = string_barrier(0.0), string_barrier(bend)
assert abs(straight_result - Em) < 1e-4
assert abs(bent_result - Es) < 2e-3


# Classical transition-state rate through the line x = 0, by quadrature of its definition.
def integrals(T, n=1121):
    xs, ys = np.linspace(-0.28, 0.28, n), np.linspace(-0.18, 0.18, n)
    dx, dy = xs[1] - xs[0], ys[1] - ys[0]
    well = 0.5 * np.exp(-energy(xs[:, None], ys[None, :]) / (kB * T)).sum() * dx * dy
    gate = np.exp(-(energy(0.0, ys) - Es) / (kB * T)).sum() * dy
    return gate, well


def rate_full(T, n=1121):
    gate, well = integrals(T, n)
    return np.sqrt(kB * T / (2 * np.pi * mass)) * gate / well * np.exp(-Es / (kB * T))


w1, w2 = np.sqrt(np.diag(H_site) / mass)
w_perp, w_bar = np.sqrt(H_off[1, 1] / mass), np.sqrt(-H_off[0, 0] / mass)
w_mid = np.sqrt(-np.diag(H_mid) / mass)
prefactor = 2 * w1 * w2 / (2 * np.pi * w_perp)


def rate_harmonic(T):
    return prefactor * np.exp(-Es / (kB * T))


def rate_line(T):
    return w1 / (2 * np.pi) * np.exp(-Em / (kB * T))


# The line model is itself the correct harmonic rate of the 1D cut y = 0.
xs = np.linspace(-0.28, 0.28, 4001)
cut = 0.5 * np.exp(-energy(xs, 0.0) / (kB * 100)).sum() * (xs[1] - xs[0])
rate_cut = np.sqrt(kB * 100 / (2 * np.pi * mass)) * np.exp(-Em / (kB * 100)) / cut
assert abs(rate_cut / rate_line(100) - 1) < 0.01

# Gaussian limits: deviations must shrink in proportion to temperature.
deviations = []
for T in (100.0, 50.0):
    gate, well = integrals(T)
    gate_gauss = 2 * np.sqrt(2 * np.pi * kB * T / (2 * kappa0))
    well_gauss = 2 * np.pi * kB * T / np.sqrt(8 * Em / a**2 * k_site)
    deviations.append([gate / gate_gauss - 1, well / well_gauss - 1])
halving = np.array(deviations[0]) / np.array(deviations[1])
assert np.all(abs(halving - 2) < 0.3)
assert abs(rate_full(100) / rate_harmonic(100) - 1) < 0.01
assert abs(rate_full(T_anneal, 561) / rate_full(T_anneal) - 1) < 1e-6
anharmonic = rate_full(T_anneal) / rate_harmonic(T_anneal)
assert abs(anharmonic - 1) < 0.15
T_lo, T_hi = T_anneal - 10, T_anneal + 10
slope = -np.log(rate_full(T_hi) / rate_full(T_lo)) / (1 / (kB * T_hi) - 1 / (kB * T_lo))
assert abs(slope - Es) < 0.03

# Share of crossings of x = 0 that pass near the midpoint.
yg = np.linspace(-0.15, 0.15, 30001)
weight = np.exp(-(energy(0.0, yg) - Es) / (kB * T_anneal))
near_share = weight[abs(yg) < b / 2].sum() / weight.sum()


# Quantum corrections in the harmonic approximation.
def oscillator_factor(w, T):
    half = hbar * w / (2 * kB * T)
    return half / np.sinh(half)


def tunnel_factor(T):
    half = hbar * w_bar / (2 * kB * T)
    return half / np.sin(half)


def quantum_factor(T):
    return (tunnel_factor(T) * oscillator_factor(w_perp, T)
            / (oscillator_factor(w1, T) * oscillator_factor(w2, T)))


r = hbar * w_bar / (kB * T_room)
integrand = lambda e: r * np.exp(-r * e) * expit(2 * np.pi * e)
transmission = quad(integrand, -10, 0)[0] + quad(integrand, 0, 40 / r, limit=200)[0]
assert abs(transmission / tunnel_factor(T_room) - 1) < 1e-6
r = hbar * w1 / (kB * T_room)
level_sum = r * np.exp(-r * (np.arange(400) + 0.5)).sum()
assert abs(level_sum / oscillator_factor(w1, T_room) - 1) < 1e-9

# Recrossing: Langevin trajectories started on x = 0 moving to the right.
rng = np.random.default_rng(7)
n_traj, dt = 20000, 0.001
kT = kB * T_anneal
cdf = np.cumsum(weight) / weight.sum()
x, y = np.zeros(n_traj), np.interp(rng.random(n_traj), cdf, yg)
v_th = np.sqrt(kT / mass)
vx = v_th * np.sqrt(-2 * np.log(1 - rng.random(n_traj)))
vy = v_th * rng.standard_normal(n_traj)
damp = np.exp(-friction * dt)
kick = v_th * np.sqrt(1 - damp**2)
gx, gy = gradient(x, y)
transmitted = []
for step in range(1, 2001):
    vx, vy = vx - 0.5 * dt * gx / mass, vy - 0.5 * dt * gy / mass
    x, y = x + 0.5 * dt * vx, y + 0.5 * dt * vy
    vx = damp * vx + kick * rng.standard_normal(n_traj)
    vy = damp * vy + kick * rng.standard_normal(n_traj)
    x, y = x + 0.5 * dt * vx, y + 0.5 * dt * vy
    gx, gy = gradient(x, y)
    vx, vy = vx - 0.5 * dt * gx / mass, vy - 0.5 * dt * gy / mass
    if step in (1000, 2000):
        transmitted.append(2 * np.mean(x > 0) - 1)
recross_error = np.sqrt((1 - transmitted[0]**2) / n_traj)
assert 0.5 < transmitted[0] <= 1
assert abs(transmitted[0] - transmitted[1]) < 0.08

# Uniform field on a singly charged interstitial.
F = field_MV_cm * 0.1                                   # V/nm


def field_barrier(Fx, Fy, side):
    def solve(start):
        force = lambda q: np.array(gradient(q[0], q[1])) - np.array([Fx, Fy])
        q = root(force, start, tol=1e-12).x
        assert np.hypot(*force(q)) < 1e-6
        return energy(q[0], q[1]) - Fx * q[0] - Fy * q[1]
    return solve([0.0, side * b]) - solve([-a, 0.0])


shift_along = field_barrier(F, 0.0, 1) - Es
split_across = field_barrier(0.0, F, -1) - field_barrier(0.0, F, 1)
assert abs(shift_along / (-F * a) - 1) < 0.05
assert abs(split_across / (2 * F * b) - 1) < 0.05

THz = 1 / (2 * np.pi)
print(f"Inputs: Em = {Em:.2f} eV, D = {D:.2f} eV, a = {a:.2f} nm, b = {b:.2f} nm")
print(f"Inputs: k = {k_site:.0f} eV/nm^2, mass = {mass_u:.0f} u")
print(f"kappa = {kappa0:.1f} eV/nm^2, g = {g:.0f} eV/nm^4, c = {c0:.1f} eV/nm^2")
print(f"Condition: c b^2 = {c0*b**2:.3f} eV, 4 Em = {4*Em:.3f} eV")
print(f"Stationary points found: minima, saddles, maxima = {counts}")
print(f"Midpoint curvatures xx, yy: {H_mid[0,0]:.1f}, {H_mid[1,1]:.1f} eV/nm^2")
print(f"Site curvatures xx, yy: {H_site[0,0]:.1f}, {H_site[1,1]:.1f} eV/nm^2")
print(f"Off-axis curvatures xx, yy: {H_off[0,0]:.1f}, {H_off[1,1]:.1f} eV/nm^2")
print(f"Off-axis saddle energy: {energy(0,b):.4f} eV")
print(f"Barrier by flooding a grid: {barrier_flood:.4f} eV")
print(f"Circle of radius {radius:.2f} nm about midpoint: top lies {circle_drop:.4f} eV below Em")
print(f"String started straight: barrier {straight_result:.4f} eV")
print(f"String started with {bend:.3f} nm bend: barrier {bent_result:.4f} eV")
print(f"Stiff midpoint (kappa = {kappa_stiff:.0f} eV/nm^2): barrier {stiff_barrier:.4f} eV")
print(f"Large k = {k_large:.0f} eV/nm^2: c b^2 = {c1*b**2:.3f} eV")
print(f"Large k: minima, saddles, maxima = {counts_large}")
print(f"Large k: saddles at |x| = {x1:.4f} nm, |y| = {y1:.4f} nm")
print(f"Large k: saddle {E_flank:.4f} eV, off-axis minimum {energy(0,b,kappa0,k_large):.4f} eV")
print(f"Site frequencies x, y: {w1*THz:.2f}, {w2*THz:.2f} THz")
print(f"Saddle: stable {w_perp*THz:.2f} THz, unstable {w_bar*THz:.2f}i THz")
print(f"Midpoint: unstable {w_mid[0]*THz:.2f}i and {w_mid[1]*THz:.2f}i THz")
print(f"Harmonic prefactor, both saddles: {prefactor:.2f} THz")
for T in (T_anneal, T_room):
    print(f"T = {T:.0f} K: kT = {kB*T:.5f} eV")
    print(f"  harmonic rate {rate_harmonic(T)*1e12:.3e} 1/s")
    print(f"  full quadrature rate {rate_full(T)*1e12:.3e} 1/s")
    print(f"  mistaken line-model rate {rate_line(T)*1e12:.3e} 1/s")
    print(f"  full rate / line-model rate = {rate_full(T)/rate_line(T):.4g}")
    print(f"  tunnelling factor {tunnel_factor(T):.4f}, total quantum factor {quantum_factor(T):.4f}")
print(f"Full / harmonic rate at {T_anneal:.0f} K: {anharmonic:.4f}")
print(f"Arrhenius slope of full transition-state rate near {T_anneal:.0f} K: {slope:.4f} eV")
print(f"Share of crossings with |y| < b/2 at {T_anneal:.0f} K: {100*near_share:.2f} %")
print(f"Recrossing, friction {friction:.0f} 1/ps, {T_anneal:.0f} K, {n_traj} trajectories:")
print(f"  transmission {transmitted[0]:.3f} at 1 ps, {transmitted[1]:.3f} at 2 ps")
print(f"  standard error at 1 ps {recross_error:.3f}")
print(f"Field {field_MV_cm:.1f} MV/cm along x: barrier shift {1000*shift_along:.3f} meV")
print(f"  rate change from barrier shift alone at {T_anneal:.0f} K: {100*(np.exp(-shift_along/kT)-1):.2f} %")
print(f"  rate change from barrier shift alone at {T_room:.0f} K: {100*(np.exp(-shift_along/(kB*T_room))-1):.2f} %")
print(f"Same field along y: the two saddles split by {1000*split_across:.3f} meV")
print("no test failed")
```

Running it gives:

```
Inputs: Em = 0.90 eV, D = 0.30 eV, a = 0.12 nm, b = 0.05 nm
Inputs: k = 300 eV/nm^2, mass = 11 u
kappa = 480.0 eV/nm^2, g = 192000 eV/nm^4, c = 780.0 eV/nm^2
Condition: c b^2 = 1.950 eV, 4 Em = 3.600 eV
Stationary points found: minima, saddles, maxima = [2, 2, 1]
Midpoint curvatures xx, yy: -250.0, -480.0 eV/nm^2
Site curvatures xx, yy: 500.0, 300.0 eV/nm^2
Off-axis curvatures xx, yy: -114.6, 960.0 eV/nm^2
Off-axis saddle energy: 0.6000 eV
Barrier by flooding a grid: 0.6000 eV
Circle of radius 0.01 nm about midpoint: top lies 0.0125 eV below Em
String started straight: barrier 0.9000 eV
String started with 0.001 nm bend: barrier 0.6000 eV
Stiff midpoint (kappa = -200 eV/nm^2): barrier 0.9000 eV
Large k = 1200 eV/nm^2: c b^2 = 4.200 eV
Large k: minima, saddles, maxima = [4, 4, 1]
Large k: saddles at |x| = 0.0279 nm, |y| = 0.0450 nm
Large k: saddle 0.6081 eV, off-axis minimum 0.6000 eV
Site frequencies x, y: 10.54, 8.16 THz
Saddle: stable 14.60 THz, unstable 5.05i THz
Midpoint: unstable 7.45i and 10.33i THz
Harmonic prefactor, both saddles: 11.78 THz
T = 1000 K: kT = 0.08617 eV
  harmonic rate 1.115e+10 1/s
  full quadrature rate 1.155e+10 1/s
  mistaken line-model rate 3.069e+08 1/s
  full rate / line-model rate = 37.64
  tunnelling factor 1.0024, total quantum factor 0.9991
T = 300 K: kT = 0.02585 eV
  harmonic rate 9.812e+02 1/s
  full quadrature rate 9.885e+02 1/s
  mistaken line-model rate 8.008e-03 1/s
  full rate / line-model rate = 1.234e+05
  tunnelling factor 1.0277, total quantum factor 0.9953
Full / harmonic rate at 1000 K: 1.0356
Arrhenius slope of full transition-state rate near 1000 K: 0.6020 eV
Share of crossings with |y| < b/2 at 1000 K: 5.74 %
Recrossing, friction 5 1/ps, 1000 K, 20000 trajectories:
  transmission 0.752 at 1 ps, 0.738 at 2 ps
  standard error at 1 ps 0.005
Field 0.1 MV/cm along x: barrier shift -1.199 meV
  rate change from barrier shift alone at 1000 K: 1.40 %
  rate change from barrier shift alone at 300 K: 4.75 %
Same field along y: the two saddles split by 1.000 meV
no test failed
```
